# Persistent photoconductivity in an AlGaN/GaN heterostructure: solution key

## Question (30 marks)

A model AlGaN/GaN heterostructure has its electron channel in the plane $x=0$ and its GaN buffer at $x>0$. Illumination leaves holes in buffer traps. When the light is switched off at $t=0$, the trapped holes have uniform density $p$ between $x=0$ and $x=L$. Each trapped hole is balanced by one extra channel electron, and the sheet density of these persistent electrons is $N(t)$.

A hole at depth $x$ recombines with a channel electron at the rate

$$w(x)=\frac{1}{\tau_0}\,e^{-2x/a}.$$

Here $a$ is the decay length of the electron amplitude in the buffer, and $\tau_0$ is the recombination time at $x=0$. Both are independent of depth, time and trap occupancy. Thermal emission, hopping between traps and renewed capture of holes are excluded.

The assumed parameters are $p=$ 10¹⁶ cm⁻³, $L=$ 100 nm, $a=$ 3 nm and $\tau_0=$ 1 ns. The reference reading is taken at $t=$ 1000 s.

**Part 1.** Derive $N(t)$ and evaluate the reference reading.

**Part 2.** Predict the sign and size of the change in the reading for each change below, first by reasoning and then by calculation. The changes are made one at a time, and the new parameter values are also assumed.

- **A.** The reading is taken at 10000 s.
- **B.** $\tau_0$ is raised to 10 ns.
- **C.** $a$ is raised to 3.6 nm.
- **D.** The traps nearer to the channel than $d=$ 10 nm are absent.
- **E.** The whole trapped layer, with its thickness $L$ kept, is moved away from the channel by the same $d$.
- **F.** $p$ is raised to 2 × 10¹⁶ cm⁻³.
- **G.** The profile becomes $p\,e^{-x/\ell}$ for all $x>0$, with $\ell=$ 100 nm and the original $p$.

## Part 1: the decay law (8 marks)

**Survival.** A hole at depth $x$ survives until $t$ with probability

$$S(x,t)=\exp\!\left(-s\,e^{-2x/a}\right),\qquad s=\frac{t}{\tau_0}.$$

At fixed time, $S$ rises with depth. It passes from $1/10$ to $9/10$ over the distance

$$\Delta x=\frac a2\ln\frac{\ln 10}{\ln(10/9)},$$

which is 4.63 nm and does not depend on time. The boundary between emptied and occupied traps therefore keeps its shape as it moves into the buffer.

**Lost holes.** The sheet density lost by time $t$ is $p\int_0^L(1-S)\,dx$. With $u=s\,e^{-2x/a}$ and $dx=-(a/2)\,du/u$,

$$pL-N(t)=\frac{pa}{2}\int_{z_L}^{s}\frac{1-e^{-u}}{u}\,du,\qquad z_L=s\,e^{-2L/a}.$$

The integral is evaluated from two facts:

- From $0$ to $s$ it equals $\ln s+\gamma+E_1(s)$, where $\gamma$ is Euler's constant and $E_1(s)=\int_s^\infty e^{-u}\,du/u$ is smaller than $e^{-s}/s$.
- From $0$ to $z_L$ it is smaller than $z_L$, because the integrand is below 1 for $u>0$.

For $s\gg1$ and $z_L\ll1$ the result is

$$\boxed{N(t)=p\,[L-X(t)],\qquad X(t)=\frac a2\left(\ln\frac{t}{\tau_0}+\gamma\right)}$$

The depth $X$ is the position of a sharp front that removes the same number of holes as the smooth boundary. For a profile $p(x)$ that varies little over the width of the boundary, the same replacement gives $N(t)\simeq\int_{X(t)}^{\infty}p(x)\,dx$.

**Slope.** Each factor of ten in time moves the front by $(a/2)\ln10$, so the uniform profile loses

$$B=\frac{pa}{2}\ln 10$$

per decade, which is 3.45 × 10⁹ cm⁻².

**Reference reading.** Here $s=$ 1.00 × 10¹², and the front stands at $X=$ 42.3 nm. Of the initial 1.00 × 10¹¹ cm⁻², the density remaining is

$N=$ 5.77 × 10¹⁰ cm⁻².

**Marking note.** The front $(a/2)\ln(1+t/\tau_0)$ has the same slope per decade for $s\gg1$. It lies $\gamma a/2$ closer to the channel and overstates the reading by $p\gamma a/2$, or 8.66 × 10⁸ cm⁻². An answer that uses it loses one mark here and none in A or B.

## Part 2: responses

The logarithmic law is used in A to F. For the original trap layer, the smallest $s$ is 1.00 × 10¹¹, in B, and the largest $z_L$ is 7.46 × 10⁻¹³, in C. Both conditions of the law are therefore met.

### A. Later reading (2 marks)

**Reasoning.** Survival falls with time at every depth, so the reading falls. The time grows by one decade, so the front advances by one decade step, whatever the starting time within the logarithmic range.

**Calculation.**

$$\Delta N=-\frac{pa}{2}\ln\frac{t'}{t}=-B.$$

The change is −3.45 × 10⁹ cm⁻², or −5.99 % of the reference reading.

### B. Longer recombination time (2 marks)

**Reasoning.** Every rate falls by the same factor, so the reading rises. Time enters through $t/\tau_0$ alone. Raising $\tau_0$ tenfold is therefore equivalent to reading the original structure at one tenth of the time.

**Calculation.**

$$\Delta N=+\frac{pa}{2}\ln\frac{\tau_0'}{\tau_0}=+B.$$

The reading rises by 3.45 × 10⁹ cm⁻². Changes A and B made together would cancel.

### C. Longer decay length (5 marks)

**Reasoning.** A larger $a$ raises the rate at every $x>0$, so the reading falls. The front depth is proportional to $a$ at fixed $t/\tau_0$. An increase of $a$ by 20 % therefore moves the front deeper by the same percentage of its whole depth.

**Calculation.**

$$\Delta N=-\frac{p\,(a'-a)}{2}\left(\ln\frac{t}{\tau_0}+\gamma\right)=-p\,X\left(\frac{a'}{a}-1\right).$$

This gives −8.46 × 10⁹ cm⁻², or −14.7 % of the reference reading. The original structure would need 2.45 further decades of time to lose as much.

The effect is larger when expressed as a time. Half of the initial density remains when $X=L/2$, so

$$t_{1/2}=\tau_0\,e^{L/a-\gamma}.$$

This half-time falls from 1.68 × 10⁵ s to 650 s, by the factor $\exp[L(1/a-1/a')]=$ 259. The new half-time is shorter than the reading time, so the changed structure has already lost more than half of its persistent electrons.

### D. Near traps absent (3 marks)

**Reasoning.** The initial density is lower by $pd$. At the reference time, however, the front has passed far beyond $d$. The missing traps would already have been emptied, so the late reading should stay the same.

**Calculation.** Since $S$ rises with $x$, the missing slice would have contributed at most

$$\int_0^d p\,S\,dx\le p\,d\,e^{-z_d},\qquad z_d=s\,e^{-2d/a}.$$

With $z_d=$ 1.27 × 10⁹, this contribution vanishes at the printed precision. The initial density is 9.00 × 10¹⁰ cm⁻² instead of 1.00 × 10¹¹ cm⁻², but the reading remains 5.77 × 10¹⁰ cm⁻².

The early decay does change. The logarithmic line meets the new initial density when $X=d$, at

$$t_d=\tau_0\,e^{2d/a-\gamma},$$

which is 0.441 µs. This time marks the crossover from the initial plateau to the logarithmic decay.

### E. Whole layer moved away (3 marks)

**Reasoning.** The number of holes is unchanged, but each is farther from the channel. All rates fall by the same factor, so the reading rises. The front reaches the same absolute depth as before, while the far edge of the layer lies deeper by $d$.

**Calculation.** The occupied region now extends from $X$ to $L+d$:

$$N=p\,(L+d-X),\qquad \Delta N=+p\,d.$$

The reading rises by 1.00 × 10¹⁰ cm⁻², or 17.3 %. The same change follows from B if $\tau_0$ is multiplied by $e^{2d/a}=$ 786.

D and E both leave a trap-free gap of width $d$. The late reading rises in E because traps have been added at the far edge, whereas D leaves that edge in place.

### F. Higher trapped density (2 marks)

**Reasoning.** The survival probability does not contain $p$. The front stays where it is, and twice as many holes remain beyond it.

**Calculation.** $N$ and $B$ both double. The reading rises by 5.77 × 10¹⁰ cm⁻² to 1.15 × 10¹¹ cm⁻². The fraction $N/(pL)$ remains 0.577, so a curve normalised to its initial value does not reveal the change.

### G. Exponential profile (5 marks)

**Reasoning.** Since $\ell=L$, the initial sheet density $p\ell$ equals the original $pL$. The new profile is lower for $0<x<L$ and higher beyond $L$. Holes have in effect been transferred to greater depths, where survival is more likely, so the reading rises. The density met by the front now falls as it advances, so the loss per decade also shrinks with time.

**Calculation.** Let $m=a/(2\ell)$. The substitution of Part 1 gives $e^{-x/\ell}=(u/s)^m$, and hence

$$N=\frac{pa}{2}\,s^{-m}\int_0^s u^{m-1}e^{-u}\,du .$$

For $s\gg1$ the upper limit may be replaced by infinity, since for $m<1$ the added part is below $s^{m-1}e^{-s}$. With $a/2=m\ell$ and $m\,\Gamma(m)=\Gamma(1+m)$,

$$N=p\,\ell\,\Gamma(1+m)\left(\frac{t}{\tau_0}\right)^{-m}.$$

The logarithmic law has become a power law with exponent $m=$ 0.0150. The reading is 6.55 × 10¹⁰ cm⁻², a rise of 7.82 × 10⁹ cm⁻² or 13.6 %. Each further decade multiplies $N$ by $10^{-m}=$ 0.966.

**Check with the front.** The profile integral beyond $X$ is $p\ell\,e^{-X/\ell}$. The full result divided by this integral is $\Gamma(1+m)\,e^{\gamma m}=$ 1.00018. An answer obtained from the profile integral therefore earns full marks.

## Summary of the predicted readings

| Change | Sign | $\Delta N$ (cm⁻²) | New reading (cm⁻²) |
|---|---|---|---|
| A: later reading | − | −3.45 × 10⁹ | 5.42 × 10¹⁰ |
| B: longer $\tau_0$ | + | 3.45 × 10⁹ | 6.11 × 10¹⁰ |
| C: longer $a$ | − | −8.46 × 10⁹ | 4.92 × 10¹⁰ |
| D: near traps absent | none | 0 at printed precision | 5.77 × 10¹⁰ |
| E: layer moved away | + | 1.00 × 10¹⁰ | 6.77 × 10¹⁰ |
| F: higher $p$ | + | 5.77 × 10¹⁰ | 1.15 × 10¹¹ |
| G: exponential profile | + | 7.82 × 10⁹ | 6.55 × 10¹⁰ |